\section*{Rashba coefficient of a Kane well from valence-edge gradients and steps}

\section{The decision and the model}

A one-band Schr\"odinger--Poisson calculation of a III--V channel supplies a conduction-band profile and an envelope function. To obtain the Rashba splitting from them, one must decide which band-edge slope to average over the envelope, and whether the heterointerfaces enter the average. For the well worked out below, averaging the conduction-edge slope, interface steps included, gives the wrong sign, and leaving out the interface terms produced by the valence-edge steps loses about a quarter of the coefficient.

\paragraph{Conventions.} Growth is along $z$, with $k_z=-i\,d/dz$. The in-plane wavevector $(k_x,k_y)$ has modulus $k$, a prime means $d/dz$, and $C=\hbar^2/2m_0$. The conduction state is a two-component spinor $f(z)$. The valence state has orbital components $v_x,v_y,v_z$, each a spinor. The edges are $E_c(z)$, $E_v(z)$ and, for the split-off band, $E_v(z)-\Delta(z)$. The stationary equations are
\begin{align}
\big[E_c+Cr(k_z^2+k^2)\big]f+P\sum_j k_jv_j&=Ef, \label{c}\\
H_vv_j+Pk_jf&=Ev_j, \label{v}
\end{align}
where $H_vv_j$ denotes component $j$ of $H_vv$ and
\begin{equation}
H_v=E_v-\frac{\Delta}{3}+\frac{\Delta}{3}\,\mathbf L\cdot\boldsymbol\sigma,
\qquad (L_i)_{jl}=-i\epsilon_{ijl}. \label{hv}
\end{equation}
The number $r$ is 1 for the free-electron term alone; another value represents remote bands. The momentum matrix element is given as an energy $E_P$ through $P^2=CE_P$.

\paragraph{Assumptions.} (i) $P$ and $r$ are constant, and the coefficient $A$ defined in Theorem 1 is positive everywhere; given (iii), this is automatic for $r\ge0$. (ii) The valence diagonal contains no kinetic energy. (iii) The state is bound, and $E>E_v(z)$ everywhere. (iv) Bulk inversion asymmetry and any microscopic coupling specific to an interface are left out. (v) The edges are smooth within layers and may jump between them.

\section{Elimination of the valence components}

\paragraph{Lemma 1.} With $g(z)=E-E_v(z)$, the valence resolvent is $(E-H_v)^{-1}=a+b\,\mathbf L\cdot\boldsymbol\sigma$, where
\begin{equation}
a=\frac13\Big[\frac2g+\frac1{g+\Delta}\Big],\qquad
b=\frac13\Big[\frac1g-\frac1{g+\Delta}\Big]. \label{ab}
\end{equation}

\emph{Proof.} For $L=1$ and spin $\tfrac12$, $\mathbf L\cdot\boldsymbol\sigma=J(J+1)-2-\tfrac34$. This is $1$ for $J=\tfrac32$ and $-2$ for $J=\tfrac12$. By Eq.~\eqref{hv}, $E-H_v$ then equals $g$ and $g+\Delta$ respectively. A function of an operator with two eigenvalues is linear in that operator, so
\begin{equation}
a+b=\frac1g,\qquad a-2b=\frac1{g+\Delta}.
\end{equation}
Subtraction gives $3b$, and $a=1/g-b$ gives the rest. $\square$

\paragraph{Theorem 1.} Under the assumptions, $f$ obeys
\begin{equation}
\big[E_c+k_zAk_z+Ak^2+\beta'(\sigma_xk_y-\sigma_yk_x)\big]f=Ef, \label{eff}
\end{equation}
with $A=Cr+P^2a$ and $\beta=P^2b$, both functions of $z$ and $E$.

\emph{Proof.} $H_v$ contains no derivative, so Eq.~\eqref{v} is solved point by point: $v=(E-H_v)^{-1}P\mathbf kf$. Insertion in Eq.~\eqref{c} produces
\begin{equation}
P^2\sum_jk_jak_j-iP^2\sum_{ijl}\epsilon_{ijl}\,\sigma_i\,k_jbk_l .
\end{equation}
The first sum joins the $Cr$ term to give $k_zAk_z+Ak^2$. In the second, $k_x$ and $k_y$ are numbers, while $[k_z,b]=-ib'$. The three spin components are
\begin{align}
i=x:&\quad -i(k_ybk_z-k_zbk_y)=ik_y[k_z,b]=b'k_y,\\
i=y:&\quad -i(k_zbk_x-k_xbk_z)=-ik_x[k_z,b]=-b'k_x,\\
i=z:&\quad -i(k_xbk_y-k_ybk_x)=0.
\end{align}
Multiplication by $P^2$ gives the spin term of Eq.~\eqref{eff}. $\square$

No approximation was made in the elimination; the price is that $A$ and $\beta$ contain the eigenvalue $E$. Inside a layer, $g'=-E_v'$, and differentiation of Eq.~\eqref{ab} gives
\begin{equation}
\beta'=\frac{P^2}{3}\Big[\frac{E_v'}{g^2}-\frac{(E_v-\Delta)'}{(g+\Delta)^2}\Big]. \label{slope}
\end{equation}
The slopes of both valence edges enter, so a graded $\Delta$ contributes even where $E_v$ is flat. The slope of $E_c$ does not appear. It acts indirectly, by shaping $f$ and fixing $E$.

If $P$ varies and the coupling is ordered as $Pk_j$ in Eq.~\eqref{v} and $k_jP$ in Eq.~\eqref{c}, the same proof holds with $P^2$ kept inside $\beta$ and differentiated with it. Another ordering is a different model of the interface.

\section{Interface steps}

The operator $\sigma_xk_y-\sigma_yk_x$ squares to $k^2$, because $\sigma_x$ and $\sigma_y$ anticommute. Its eigenvalues are $sk$ with $s=\pm1$. Its eigenspinors do not depend on $z$, so Eq.~\eqref{eff} separates into two scalar equations:
\begin{equation}
-(Af')'+(E_c+Ak^2-E)f+sk\beta'f=0. \label{scalar}
\end{equation}

\paragraph{Lemma 2.} At a step of the band edges, $f$ and $u=Af'-sk\beta f$ are continuous.

\emph{Proof.} Differentiate $u$ and use Eq.~\eqref{scalar} for $(Af')'$:
\begin{align}
u'&=(Af')'-sk\beta'f-sk\beta f'\nonumber\\
&=(E_c+Ak^2-E)f-sk\beta f'. \label{flux}
\end{align}
The derivative of $\beta$ has cancelled. Together with $f'=(u+sk\beta f)/A$, this is a first-order system whose coefficients jump but remain finite. Its solutions $f$ and $u$ are therefore continuous. $\square$

The jump of $Af'$ is thus $sk(\beta_+-\beta_-)f$. That is the effect of a delta function of weight $\beta_+-\beta_-$ in $\beta'$. The rule follows from the eight-band equations and needs no separate smoothing prescription.

\section{The Rashba coefficient}

\paragraph{Theorem 2.} Let $f$ be the real envelope of a subband at $k=0$, with energy $E$. For small $k$ the subband splits as $E\pm\alpha k$, where
\begin{align}
\alpha&=\frac1N\Big[\int_{\rm layers}\!\beta'f^2dz+\sum_i(\beta_{i+}-\beta_{i-})f(z_i)^2\Big], \label{alpha}\\
N&=\int\Big[f^2-\frac{\partial A}{\partial E}f'^2\Big]dz, \label{norm}
\end{align}
and $i$ runs over the interfaces.

\emph{Proof.} Multiply Eq.~\eqref{scalar} by a real test function $h$ and integrate by parts. Boundary terms vanish for a bound state, and
\begin{equation}
\int\big[Ah'f'+(E_c+Ak^2-E)hf-sk\beta(hf)'\big]dz=0 \label{weak}
\end{equation}
for every $h$. This form contains no derivative of a discontinuous function. Let $f_k$ and $E(k)$ be the solution at wavevector $k$. Set $h=f$, the solution at $k=0$, and differentiate with respect to $k$ at $k=0$. The terms with $\partial f_k/\partial k$ form the $k=0$ version of Eq.~\eqref{weak}, with $\partial f_k/\partial k$ as test function, and vanish. The term $Ak^2$ has zero derivative. What remains is
\begin{equation}
\frac{dE}{dk}\int\Big[\frac{\partial A}{\partial E}f'^2-f^2\Big]dz-s\int\beta(f^2)'dz=0,
\end{equation}
or $dE/dk=s\alpha$ with
\begin{equation}
\alpha=-\frac1N\int\beta(f^2)'dz. \label{parts}
\end{equation}
Integrate by parts in each layer. An interface is the end of one layer, which gives $-\beta_{i-}f(z_i)^2$, and the start of the next, which gives $+\beta_{i+}f(z_i)^2$. The result is Eq.~\eqref{alpha}. $\square$

\paragraph{Remark: the norm.} $N$ is the norm of all eight components. Since $\partial_E(E-H_v)^{-1}=-(E-H_v)^{-2}$, the valence weight $\langle v|v\rangle$ is $-P^2\langle\mathbf kf|\partial_E(E-H_v)^{-1}|\mathbf kf\rangle$. At $k=0$ only $k_zf$ is present, and $(\mathbf L\cdot\boldsymbol\sigma)_{zz}=0$. The weight is therefore $-\int P^2(\partial_Ea)f'^2dz$, the second part of Eq.~\eqref{norm}.

\paragraph{Remark: limits.} In a mirror-symmetric well $f^2$ and $\beta$ are even, the integrand of Eq.~\eqref{parts} is odd, and $\alpha=0$. The separate interface terms survive but cancel in pairs. For $\Delta=0$, $\beta=0$ and there is no splitting. For $\Delta\ll g$, $\beta\simeq P^2\Delta/3g^2$, so the coefficient is linear in the spin-orbit splitting. For $\Delta\gg g$, $\beta\simeq P^2/3g$ and the split-off band drops out. If $E_v$ and $\Delta$ are constant, $\alpha=0$ however strongly $E_c$ is tilted.

\paragraph{Remark: failure.} As $E$ approaches $E_v$ somewhere, $g\to0$ and $a$, $b$ diverge. A broken-gap structure must then be treated with the valence components retained.

\section{Why the conduction slope is the wrong average}

\paragraph{Proposition.} At $k=0$, with interface steps included in both integrals,
\begin{equation}
\int E_c'f^2dz=\int J^2\Big(\frac1A\Big)'dz,\qquad J=Af'. \label{force}
\end{equation}

\emph{Proof.} Equation~\eqref{scalar} gives $J'=(E_c-E)f$. Within a layer,
\begin{align}
\Big(\frac{J^2}{A}\Big)'&=\frac{2JJ'}{A}+J^2\Big(\frac1A\Big)'\nonumber\\
&=(E_c-E)(f^2)'+J^2\Big(\frac1A\Big)',
\end{align}
because $2J/A=2f'$. Across an interface $J$ is continuous, so $J^2/A$ jumps by $J^2$ times the jump of $1/A$. The total change of $J^2/A$ from one end to the other is zero. Hence $\int(E_c-E)(f^2)'dz+\int J^2(1/A)'dz=0$, with steps counted in the second term. Integrating the first term by parts turns it into $-\int E_c'f^2dz$, steps included. $\square$

For constant mass the mean conduction force is zero: the push of the field is balanced by the barrier walls. The valence average differs because in a type-I well the valence steps have the opposite sign to the conduction steps. They add to the field term where the conduction steps cancel it.

\paragraph{Weak-variation limit.} Let $\Delta$ be constant, and let $g$ vary little about a value $g_0$. Equation~\eqref{slope} then gives
\begin{equation}
\alpha\simeq\beta_1\langle E_v'\rangle,\quad
\beta_1=\frac{P^2}{3}\Big[\frac1{g_0^2}-\frac1{(g_0+\Delta)^2}\Big], \label{lin}
\end{equation}
where $\langle E_v'\rangle=N^{-1}\int E_v'f^2dz$ includes steps. Write $E_v=E_c-E_g$. If the mass variation is also negligible, Eq.~\eqref{force} removes $\langle E_c'\rangle$ and leaves $\alpha\simeq-\beta_1\langle E_g'\rangle$. At this order a smooth electrostatic potential alone, in a material of uniform gap, gives no splitting of a bound state. To this order a change of gap is needed. In the well treated below it occurs at the walls, and the field makes the two walls unequal. Beyond it, the variation of $A$ and $g$ generally leaves a splitting even at uniform gap. With the well material below, a slope of 10 meV/nm closed by an electrostatic wall of 50 or 200 meV/nm gives $-0.08$ or $-0.37$ meV\,nm. The sign is opposite to the 1.9 meV\,nm that the field alone would suggest, and the size grows with the steepness of the wall.

\section{A 10 nm channel in practical units}

The parameters are rough values for InGaAs between InAlAs barriers at room temperature. The gaps are 0.75 and 1.45 eV, the spin-orbit splittings 0.33 and 0.30 eV, and the steps 0.50 eV in $E_c$ and 0.20 eV in $E_v$. A field of 0.10 MV/cm, or 10 meV/nm, acts inside the well; the barriers are flat. The electron's potential energy rises with $z$. With $r=1$ and $E_P=19$ eV, the band-edge mass in the well follows from $A/C$:
\begin{equation}
\frac{m_0}{m}=1+\frac{19}{3}\Big(\frac2{0.75}+\frac1{1.08}\Big)=23.75,
\end{equation}
so $m=0.042\,m_0$. The lowest subband lies at $E=46.8$ meV above the mid-well conduction edge, with 4.1\% valence weight.

\paragraph{Interface terms.} At the left wall the potential is $-0.05$ eV. There $g=0.0468+0.75+0.05=0.8468$ eV in the well, and 0.20 eV more, 1.0468 eV, in the barrier. With $P^2/3=19\times0.0381/3=0.2413$ eV$^2$nm$^2$,
\begin{align}
\beta_{\rm well}&=0.2413\Big(\frac1{0.8468}-\frac1{1.1768}\Big)=0.0799,\\
\beta_{\rm bar}&=0.2413\Big(\frac1{1.0468}-\frac1{1.3468}\Big)=0.0513,
\end{align}
in eV\,nm$^2$. The jump is 28.6 meV\,nm$^2$; at the right wall it is $-37.7$ meV\,nm$^2$. The field pushes the electron to the left, and the edge densities $f^2/N$ are 0.0308 and 0.0091 nm$^{-1}$. In meV\,nm,
\begin{equation}
\alpha=\underbrace{1.740}_{\rm in\ well}+\underbrace{0.881}_{\rm left}-\underbrace{0.343}_{\rm right}=2.278.
\end{equation}
This is $2.3\times10^{-12}$ eV\,m, of which the interfaces supply 24\%. Direct diagonalization of Eqs.~\eqref{c} and \eqref{v}, with all eight components kept and extrapolated from grid spacings of 0.1 and 0.05 nm, gives the same 2.278 meV\,nm. Since $\alpha>0$, the lower state for $\mathbf k$ along $+x$ has its conduction spin along $+y$.

\paragraph{The two averages.} In meV/nm, the mean conduction slope is $9.34-10.87=-1.53$ (field plus steps), equal to the mass-gradient term of Eq.~\eqref{force}. The mean valence slope is $9.336+4.348=13.684$. With $g_0=0.797$ eV and $\Delta=0.33$ eV, Eq.~\eqref{lin} gives $\beta_1=0.190$ nm$^2$ and $\alpha\simeq2.60$ meV\,nm, 14\% above the full result. The excess comes mainly from the steps, where $0.190\times4.35=0.83$ replaces 0.54. Equation~\eqref{lin} gives each wall a jump in $\beta$ of size $0.190\times200=38$ meV\,nm$^2$. That is close to the actual 37.7 at the right wall but well above the 28.6 at the left wall, where the electron density is larger. Using the conduction slope in the same formula would give $-0.29$ meV\,nm.

\paragraph{Separating the roles of the edges.} With the valence edges flat and $\Delta$ uniform, tilting $E_c$ gives zero within numerical error. With the potential applied to $E_v$ alone, $\alpha=1.62$ meV\,nm. An estimate shows why this is below 2.28. Without the conduction tilt the edge densities are nearly equal, about 0.018 nm$^{-1}$ each; this is the zero-field value, where a jump of about 32 meV\,nm$^2$ contributes 0.57 meV\,nm. The unequal jumps, here 28.3 and $-37.3$ meV\,nm$^2$, then contribute about $-0.15$ meV\,nm instead of $+0.54$, while the in-well part stays near its former value at 1.76. The conduction field thus matters through the envelope. At zero field the left wall still contributes 0.57 meV\,nm, which the right wall cancels.

\paragraph{Finite density.} At $10^{12}$ cm$^{-2}$, $k_F=\sqrt{2\pi n}=0.251$ nm$^{-1}$, and the zero-temperature Fermi energy is 49 meV above the subband edge. The splitting there is 0.96 meV, 16\% below the linear value $2\alpha k_F=1.14$ meV. Between $k=0$ and $k_F$ the energy in the denominators, the valence weight and the envelope all change; their shares were not separated. Equation~\eqref{eff} covers all three: the full eight-component calculation also gives 0.96 meV.

\section{The model beside a real channel}

The mass, gap and field are of the size met in lattice-matched InGaAs channels, and Rashba coefficients of order $10^{-12}$ to $10^{-11}$ eV\,m are the rough range for such wells. The value $E_P=19$ eV is low beside the roughly 25 eV usual for these materials, because it must produce the mass without remote bands. Of the changes tried here, this one costs most. With $E_P=25$ eV, and $r$ readjusted to about $-6.2$ so that the well mass is unchanged, $\alpha$ rises by 33\%, to $3.0\times10^{-12}$ eV\,m. With $r$ constant this also raises the barrier mass from 0.075 to $0.099\,m_0$; if $r$ is set layer by layer so that both masses are kept, the rise is 28\%. The model therefore fixes the coefficient to no better than about a third, not to the digits carried above for comparison.

The other changes are smaller, each relative to $\alpha=2.28$ meV\,nm with the remaining inputs held fixed. Gaps wider by 0.06 eV, as roughly at low temperature, lower it by 15\%. A uniform space charge of $10^{12}$ cm$^{-2}$ at fixed mean field raises it by 7\%; the field then varies across the well by 0.13 MV/cm, more than its mean. The rise depends on the shape of the charge: it is about 11\% for a $\cos^2$ profile centred in the well, and about 6\% when the charge follows the subband's own density, which the field shifts to the left. Extending the field 3 nm into each barrier adds 2\%. Grading the interfaces over 0.6 nm, or adding a valence kinetic term $-2C(k_z^2+k^2)$, changes it by 0.2\% or less. That figure is for an isotropic term; an anisotropic one of realistic size, with a $k_xk_z$ coupling between $v_x$ and $v_z$, changes it by about 1\%.

Assumption (iv) matters for the total splitting. For growth along [001], with a rough Dresselhaus constant of 0.03 eV\,nm$^3$ and $\langle k_z^2\rangle=0.051$ nm$^{-2}$, the linear bulk-inversion term is about 1.5 meV\,nm, comparable with $\alpha$. A total splitting for this well needs both. At $10^{12}$ cm$^{-2}$ it also needs the cubic bulk terms, because $k_F^2=0.063$ nm$^{-2}$ is comparable with $\langle k_z^2\rangle$. They vanish along [100] but reduce the bulk-inversion splitting by about 60\% along [110].

Assumption (iii) is safe here: the smallest $E-E_v$ is 0.75 eV. Even if the field continued far enough to bridge the gap, the interband tunnelling exponent would be about 56. The second subband lies 134 meV above the first. At 300 K the chemical potential for $10^{12}$ cm$^{-2}$ is about 42 meV above the first edge, below the zero-temperature 49 meV, so the second subband lies 3.6 times $k_BT$ above it and holds about 2\% of the electrons. For a mobility of $10^4$ cm$^2$/Vs, and the mass $0.052\,m_0$ given by the slope of $E(k)$ at $k_F$, the collision broadening $\hbar/\tau$ is about 2.2 meV (2.35 meV with the mean mass $Ck_F^2/E_F=0.049\,m_0$). It exceeds the 0.96 meV splitting, so two separate spin subbands would not be resolved at that mobility. The numerical output lists the remaining inputs and intermediate values.

\section*{Values computed for the example and the checks}
\begin{verbatim}
hbar^2/(2 m0) = 0.038100 eV nm^2
well width = 10.0 nm
field in well = 0.10 MV/cm
gap well, barrier = 0.75, 1.45 eV
so splitting well, barrier = 0.33, 0.30 eV
conduction step = 0.50 eV
valence step = 0.20 eV
Kane energy E_P = 19.0 eV
edge mass well, barrier = 0.0421, 0.0749 m0
E1 from mid-well Ec = 46.780 meV
valence weight of state = 4.09 %
left jump of B = 28.562 meV nm^2
left edge density f^2/norm = 0.030846 1/nm
left step part of alpha = 0.8810 meV nm
right jump of B = -37.701 meV nm^2
right edge density f^2/norm = 0.009107 1/nm
right step part of alpha = -0.3433 meV nm
in-well slope part = 1.7403 meV nm
interface part = 0.5377 meV nm
alpha, formula = 2.2780 meV nm
alpha, formula = 2.2780e-12 eV m
alpha, shooting = 2.2779 meV nm
alpha, eight-band matrix = 2.2779 meV nm
mean Ec slope: in well = 9.3360 meV/nm
mean Ec slope: steps = -10.8693 meV/nm
mean Ec slope: total = -1.5333 meV/nm
mass-gradient term = -1.5333 meV/nm
mean Ev slope: steps = 4.3477 meV/nm
mean Ev slope: total = 13.6837 meV/nm
zero field: left step part = 0.5749 meV nm
only Ec tilted, Ev flat: |alpha| = 5.2e-12 meV nm
only Ev tilted: |alpha| = 1.6170 meV nm
sheet density = 1.0e+12 1/cm^2
kF = 0.2507 1/nm
Fermi energy above E1 = 48.58 meV
splitting at kF, eliminated = 0.9629 meV
splitting at kF, matrix = 0.9629 meV
linear estimate 2 alpha kF = 1.1420 meV
E_P 25 eV, same well mass: alpha +32.7 %
both gaps +0.06 eV (cold): alpha -15.1 %
space charge, same mean field: alpha +7.2 %
field 3 nm into barriers: alpha +1.9 %
interfaces graded over 0.6 nm: alpha +0.2 %
valence kinetic term, gamma 2: alpha +0.1 %
space-charge field drop = 0.130 MV/cm
mean kz^2 = 0.05115 1/nm^2
Dresselhaus, rough 0.03 eV nm^3: 1.53 meV nm
smallest E-Ev = 0.7469 eV
interband tunnelling exponent = 56.4
E2-E1 = 134.3 meV
kT at 300 K = 25.85 meV
hbar/tau at 1e4 cm2/Vs = 2.35 meV
\end{verbatim}
